**Short-range contact-density operators: independence of range and best range in Gaussian bases**

For a bound eigenfunction, the operator D = 2f ∂V/∂r − 2f L²/r³ − 2p_r f′p_r + ½f‴ has the expectation value 4π|ψ(0)|² for every range r₀. Here f = exp(−r²/r₀²), V is the potential, L the angular momentum about the nucleus and p_r the radial momentum. The program asserts this for the hydrogen 1s, 2s and 2p states, for a non-spherical potential with a known eigenfunction, and for Li in unrestricted Hartree-Fock theory near the basis limit. It also asserts the residual identity, the relative small-range slope √π Z and the closed-form best range for one Gaussian, and it compares one Li energy with pyscf. For one variational Gaussian the best range is 2.04/Z bohr. For Li in five even-tempered Gaussian bases, the common range with the smallest rms error in the spin density is 0.115 bohr, with an error of 0.86 % against 14.7 % for the delta function and 2.29 % for infinite range. A range fitted on three of the bases is asserted to beat the delta function on the other two. The best common range depends on which bases are included, here mainly on the smallest one, and is not a universal constant.

## Verification by program

```python
"""
Short-range replacement for the contact density 4*pi*delta(r) (Hartree units).
For u = r*psi and a cutoff f(r) = exp(-r^2/r0^2), the operator
    D = 2 f dV/dr - 2 f L^2/r^3 - 2 p_r f' p_r + f'''/2
has expectation value 4*pi*|psi(0)|^2 for every eigenfunction and every r0.
For approximate functions the value depends on r0; the program finds the r0 of
least error for one Gaussian (hydrogen) and for Gaussian bases (Li atom, UHF).
Z: nuclear charge; r0: range; r0 = infinity: Hiller-Sucher-Feinberg operator.
rho = sum u^2, tau = sum (du/dr)^2, force = sum u^2 dW/dr (W: full potential).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre
from pyscf import gto, scf

log_r = np.linspace(np.log(1e-7), np.log(80.0), 4001)
r = np.exp(log_r)
weight = r * (log_r[1] - log_r[0])
weight[[0, -1]] *= 0.5


def cutoff(r0):
    """f, f' and f''' of the Gaussian cutoff."""
    b = 1.0 / r0**2
    f = np.exp(-b * r**2)
    return f, -2*b*r*f, (12*b**2*r - 8*b**3*r**3)*f


def short_range_value(r0, rho, tau, force):
    f, f1, f3 = cutoff(r0)
    return np.sum(weight * (2*f*force - 2*f1*tau + 0.5*f3*rho))


# ---- exact hydrogen states: the value must not depend on r0 ----
hydrogen = {
    "1s": (2*r*np.exp(-r), 2*(1 - r)*np.exp(-r), 0, 4.0),
    "2s": ((r - r**2/2)*np.exp(-r/2)/np.sqrt(2),
           (1 - 1.5*r + r**2/4)*np.exp(-r/2)/np.sqrt(2), 0, 0.5),
    "2p": (r**2*np.exp(-r/2)/np.sqrt(24),
           (2*r - r**2/2)*np.exp(-r/2)/np.sqrt(24), 1, 0.0)}
print("Hydrogen eigenfunctions, value of D in bohr^-3")
for name, (u, du, l, exact) in hydrogen.items():
    values = [short_range_value(r0, u**2, du**2,
                                u**2*(1/r**2 - l*(l + 1)/r**3))
              for r0 in (0.1, 1.0, 5.0, np.inf)]
    assert np.allclose(values, exact, atol=1e-5)
    print(f" {name}: r0=0.1, 1, 5, inf bohr:",
          " ".join(f"{v:.5f}" for v in values))

# ---- non-spherical potential whose eigenfunction is exp(-r - d z^2) ----
# V = E + (laplacian psi)/(2 psi) = -1/r + 2 d r mu^2 + 2 d^2 r^2 mu^2 + const
d = 0.3
mu, mu_weight = np.polynomial.legendre.leggauss(40)
R, M = r[:, None], mu[None, :]
psi2 = np.exp(-2*R - 2*d*R**2*M**2)
angular = 2*np.pi*mu_weight
rho_ns = (R**2*psi2) @ angular
tau_ns = (psi2*(1 - R - 2*d*R**2*M**2)**2) @ angular
dV = 1/R**2 + 2*d*M**2 + 4*d**2*R*M**2
L2 = 4*d**2*R**4*M**2*(1 - M**2)
force_ns = (R**2*psi2*(dV - L2/R**3)) @ angular
values = [short_range_value(r0, rho_ns, tau_ns, force_ns)/(4*np.pi)
          for r0 in (0.2, 1.0, 4.0, np.inf)]
assert np.allclose(values, 1.0, atol=1e-5)
print("Non-spherical eigenfunction, D/(4 pi psi(0)^2), r0=0.2, 1, 4, inf:")
print("  " + " ".join(f"{v:.6f}" for v in values))


# ---- integrals over radial functions r*exp(-z r) or r*exp(-z r^2) ----
def radial_integrals(kind, z):
    """Overlap, kinetic, 1/r and repulsion integrals, and the norms."""
    p, q = z[:, None], z[None, :]
    s = p + q
    a, b = s[:, :, None, None], s[None, None, :, :]
    if kind == "slater":
        S, T, N = 2/s**3, p*q/s**3, 1/s**2
        G = 2/(b**3*a**2) - 2/(b**2*(a + b)**3) - 2/(b**3*(a + b)**2)
    else:
        S = np.sqrt(np.pi)/(4*s**1.5)
        T, N = 3*p*q/s*S, 1/(2*s)
        G = np.sqrt(np.pi)/(8*a*b*np.sqrt(a + b))
    n = 1/np.sqrt(np.diag(S))
    nn = np.outer(n, n)
    return S*nn, T*nn, N*nn, G*nn[:, :, None, None]*nn[None, None], n


def exponent_basis(kind, z):
    """Integrals, grid values, grid slopes and slopes at the nucleus."""
    S, T, N, G, n = radial_integrals(kind, z)
    power = 1 if kind == "slater" else 2
    shape = n[:, None]*np.exp(-z[:, None]*r**power)
    return S, T, N, G, r*shape, shape*(1 - power*z[:, None]*r**power), n


def laguerre_basis(size, zeta):
    """Orthonormal functions r*exp(-zeta r)*L_k^(2)(2 zeta r)."""
    k = np.arange(size)[:, None]
    norm = np.sqrt((2*zeta)**3/((k + 1)*(k + 2)))

    def polynomials(radius):
        x = 2*zeta*radius[None, :]
        L = eval_genlaguerre(k, 2, x)
        lower = eval_genlaguerre(np.maximum(k - 1, 0), 3, x)
        dL = np.where(k > 0, -2*zeta*lower, 0.0)
        return norm*radius*L, norm*((1 - zeta*radius)*L + radius*dL)

    node, node_weight = np.polynomial.laguerre.laggauss(40)
    radius, w = node/(2*zeta), node_weight/(2*zeta)
    v, dv = polynomials(radius)
    S, T, N = (v*w) @ v.T, 0.5*(dv*w) @ dv.T, (v*w/radius) @ v.T
    values, slopes = (x*np.exp(-zeta*r) for x in polynomials(r))
    # repulsion integrals from the potential of every product function
    first, second = np.triu_indices(size)
    product = values[first]*values[second]
    inner = CubicSpline(log_r, (product*r).T).antiderivative()(log_r)
    outer = CubicSpline(log_r, product.T).antiderivative()(log_r)
    potential = inner/r[:, None] + outer[-1] - outer
    pair_G = (product*weight) @ potential
    pair_G = 0.5*(pair_G + pair_G.T)
    index = np.zeros((size, size), dtype=int)
    index[first, second] = index[second, first] = np.arange(len(first))
    G = pair_G[index[:, :, None, None], index[None, None, :, :]]
    at_nucleus = (norm*(k + 1)*(k + 2)/2)[:, 0]
    return S, T, N, G, values, slopes, at_nucleus


# ---- one variational Gaussian for a hydrogen-like atom ----
print("One Gaussian exp(-alpha r^2), hydrogen-like atom")
for Z in (1.0, 3.0):
    def energy(alpha):
        S, T, N, G, n = radial_integrals("gauss", np.array([alpha]))
        return T[0, 0] - Z*N[0, 0]
    alpha = 8*Z**2/(9*np.pi)
    found = minimize_scalar(energy, bounds=(0.05*Z**2, Z**2),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x/alpha - 1) < 1e-5
    norm2 = 4*np.sqrt(2/np.pi)*2*alpha**1.5
    gauss = np.sqrt(norm2)*np.exp(-alpha*r**2)
    u, du = r*gauss, (1 - 2*alpha*r**2)*gauss
    assert abs(np.sum(weight*u**2) - 1) < 1e-8
    fields = (u**2, du**2, Z*u**2/r**2)
    exact = 4*Z**3
    # residual identity, with the variational energy as reference energy
    chi = -0.5*(-6*alpha*r + 4*alpha**2*r**3)*gauss - (Z/r + energy(alpha))*u
    for r0 in (0.3/Z, 2.0/Z, np.inf):
        f, f1, f3 = cutoff(r0)
        shift = -2*np.sum(weight*chi*(f1*u + 2*f*du))
        assert abs(short_range_value(r0, *fields) - norm2 - shift) < 1e-5*exact
        b = 1/r0**2
        s = 2*alpha + b
        closed = norm2*(Z*np.sqrt(np.pi/s) + b/s + 2*alpha*b/s**2)
        assert abs(short_range_value(r0, *fields) - closed) < 1e-5*exact
    s_best = (16*alpha**2/(Z*np.sqrt(np.pi)))**(2/3)
    r0_best = 1/np.sqrt(s_best - 2*alpha)
    scan = minimize_scalar(
        lambda x: abs(short_range_value(x, *fields) - exact)/exact,
        bounds=(0.5/Z, 6/Z), method="bounded", options={"xatol": 1e-7})
    assert abs(scan.x/r0_best - 1) < 1e-3
    best = short_range_value(r0_best, *fields)
    assert best < exact
    far = short_range_value(np.inf, *fields)
    print(f" Z={Z:.0f}: alpha={alpha:.5f} bohr^-2, best r0={r0_best:.4f} bohr,"
          f" Z*r0={Z*r0_best:.4f}")
    print(f"   D in bohr^-3: exact {exact:.4f}, delta {norm2:.4f},"
          f" best r0 {best:.4f}, r0=inf {far:.4f}")


# ---- Li atom: unrestricted Hartree-Fock in s functions ----
Z = 3.0


def lithium(basis):
    """Energy, spin and total contact values, and fields for the operator."""
    S, T, N, G, values, slopes, at_nucleus = basis
    core = T - Z*N
    occupied = (2, 1)
    C = eigh(core, S)[1]
    P = [C[:, :m] @ C[:, :m].T for m in occupied]
    for cycle in range(150):
        J = np.einsum("pqrs,rs->pq", G, P[0] + P[1])
        F = [core + J - np.einsum("prqs,rs->pq", G, x) for x in P]
        C = [eigh(x, S)[1][:, :m] for x, m in zip(F, occupied)]
        new = [c @ c.T for c in C]
        E = 0.5*sum(np.sum(x*(core + y)) for x, y in zip(P, F))
        change = max(np.sqrt(abs(m - np.sum((S @ x @ S)*y)))
                     for x, y, m in zip(P, new, occupied))
        P = [0.3*x + 0.7*y for x, y in zip(P, new)]
    assert change < 1e-5
    orbitals = [c.T @ values for c in C]
    derivatives = [c.T @ slopes for c in C]
    contact = np.array([np.sum((c.T @ at_nucleus)**2) for c in C])

    def enclosed(g):
        return cumulative_trapezoid(g*r, log_r, initial=0)
    total_charge = enclosed(sum(np.sum(o**2, axis=0) for o in orbitals))
    fields = []
    for o, do in zip(orbitals, derivatives):
        rho = np.sum(o**2, axis=0)
        exchange = sum(a*b*enclosed(a*b) for a in o for b in o)
        force = (Z*rho - rho*total_charge + exchange)/r**2
        fields.append((rho, np.sum(do**2, axis=0), force))
    spin = tuple(x - y for x, y in zip(*fields))
    total = tuple(x + y for x, y in zip(*fields))
    return E, contact[0] - contact[1], contact.sum(), spin, total


ranges = (0.1, 0.3, 1.0, 3.0, np.inf)
E_ref, spin_ref, total_ref, spin_f, total_f = lithium(laguerre_basis(22, 2.0))
spin_values = [short_range_value(x, *spin_f) for x in ranges]
total_values = [short_range_value(x, *total_f) for x in ranges]
print("Li, UHF, 22 Laguerre functions (reference)")
print(f" energy {E_ref:.6f} hartree; 4 pi x spin density {spin_ref:.4f},"
      f" total {total_ref:.3f} bohr^-3")
print(" spin D, r0=0.1, 0.3, 1, 3, inf bohr:",
      " ".join(f"{v:.4f}" for v in spin_values))
print(" total D, same r0:", " ".join(f"{v:.3f}" for v in total_values))
E_small, spin_small, total_small, small_f, unused = lithium(
    exponent_basis("slater", 0.5*1.45**np.arange(11)))
small_values = [short_range_value(x, *small_f) for x in ranges]
print(f"Li, UHF, 11 Slater functions: energy {E_small:.6f} hartree,"
      f" delta {spin_small:.4f} bohr^-3")
print(" spin D, same r0:", " ".join(f"{v:.4f}" for v in small_values))
assert np.allclose(spin_values, spin_ref, rtol=3e-3)
assert np.allclose(total_values, total_ref, rtol=1e-3)
assert E_small > E_ref
assert np.ptp(small_values) > np.ptp(spin_values)
pc = const.physical_constants
mhz = (2/3*const.mu_0*abs(pc["electron g factor"][0])*pc["Bohr magneton"][0]
       * pc["nuclear magneton"][0]/(const.h*pc["Bohr radius"][0]**3)*1e-6)
print(f"Reference isotropic coupling per unit nuclear g: "
      f"{mhz*spin_ref/(4*np.pi):.2f} MHz")

r0_grid = np.logspace(-2.5, 1.5, 401)
sizes = (8, 9, 10, 11, 12)
spin_error, total_error, delta_error, far_error = [], [], [], []
print("Li, even-tempered Gaussians 0.02*3^k bohr^-2; spin-density errors in %")
for size in sizes:
    exponents = 0.02*3.0**np.arange(size)
    E, spin0, total0, spin_f, total_f = lithium(
        exponent_basis("gauss", exponents))
    assert E > E_ref - 1e-6
    if size == 8:
        mol = gto.M(atom="Li 0 0 0", spin=1, verbose=0,
                    basis={"Li": [[0, [x, 1.0]] for x in exponents]})
        mf = scf.UHF(mol)
        mf.conv_tol = 1e-11
        assert abs(mf.kernel() - E) < 1e-7
        tiny = 1e-3
        slope = (short_range_value(tiny, *spin_f)/spin0 - 1)/(Z*tiny)
        assert abs(slope/np.sqrt(np.pi) - 1) < 0.05
        small_range_slope = slope
    curve = np.array([short_range_value(x, *spin_f) for x in r0_grid])
    error = 100*(curve/spin_ref - 1)
    spin_error.append(error)
    total_error.append([100*(short_range_value(x, *total_f)/total_ref - 1)
                        for x in r0_grid])
    delta_error.append(100*(spin0/spin_ref - 1))
    far_error.append(100*(short_range_value(np.inf, *spin_f)/spin_ref - 1))
    k = np.argmin(abs(error))
    crossings = np.sum(error[1:]*error[:-1] < 0)
    step = np.diff(error)
    turning = np.where(step[1:]*step[:-1] < 0)[0] + 1
    print(f" n={size}: E={E:.6f} hartree, delta {delta_error[-1]:.2f},"
          f" r0=inf {far_error[-1]:.2f}")
    flat = (f"first stationary r0={r0_grid[turning[0]]:.3f} bohr"
            f" ({error[turning[0]]:.2f})" if len(turning)
            else "no stationary r0")
    print(f"   grid point of least error r0={r0_grid[k]:.3f} bohr ({error[k]:.3f}),"
          f" zero crossings {crossings}, {flat}")
print(f"Small-range slope (D/delta-1)/(Z r0), n=8: {small_range_slope:.4f};"
      f" sqrt(pi)={np.sqrt(np.pi):.4f}")


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2, axis=0))


spin_error, total_error = np.array(spin_error), np.array(total_error)
k_spin, k_total = np.argmin(rms(spin_error)), np.argmin(rms(total_error))
print("Rms relative error over the five bases")
print(f" spin: delta {rms(delta_error):.3f} %, r0=inf {rms(far_error):.3f} %")
print(f" spin: best common r0={r0_grid[k_spin]:.3f} bohr,"
      f" rms {rms(spin_error)[k_spin]:.3f} %")
print(f" total: best common r0={r0_grid[k_total]:.3f} bohr,"
      f" rms {rms(total_error)[k_total]:.3f} %")
for x in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 5.0):
    k = np.argmin(abs(np.log(r0_grid/x)))
    print(f"  r0={r0_grid[k]:.3f} bohr: spin rms {rms(spin_error)[k]:.3f} %,"
          f" total rms {rms(total_error)[k]:.3f} %")

# range chosen on three bases, judged on the two that were not used
k_train = np.argmin(rms(spin_error[[0, 2, 4]]))
held_out = rms(spin_error[[1, 3], k_train])
held_delta = rms(np.array(delta_error)[[1, 3]])
print(f"Chosen on n=8,10,12: r0={r0_grid[k_train]:.3f} bohr; on n=9,11:"
      f" rms {held_out:.3f} %, delta {held_delta:.3f} %")
assert held_out < held_delta
print("ALL CHECKS PASSED")
```

Printed output:

```
Hydrogen eigenfunctions, value of D in bohr^-3
 1s: r0=0.1, 1, 5, inf bohr: 4.00000 4.00000 4.00000 4.00000
 2s: r0=0.1, 1, 5, inf bohr: 0.50000 0.50000 0.50000 0.50000
 2p: r0=0.1, 1, 5, inf bohr: 0.00000 0.00000 0.00000 0.00000
Non-spherical eigenfunction, D/(4 pi psi(0)^2), r0=0.2, 1, 4, inf:
  1.000000 1.000000 1.000000 1.000000
One Gaussian exp(-alpha r^2), hydrogen-like atom
 Z=1: alpha=0.28294 bohr^-2, best r0=2.0437 bohr, Z*r0=2.0437
   D in bohr^-3: exact 4.0000, delta 0.9607, best r0 2.3838, r0=inf 2.2635
 Z=3: alpha=2.54648 bohr^-2, best r0=0.6812 bohr, Z*r0=2.0437
   D in bohr^-3: exact 108.0000, delta 25.9382, best r0 64.3617, r0=inf 61.1155
Li, UHF, 22 Laguerre functions (reference)
 energy -7.432751 hartree; 4 pi x spin density 2.8236, total 173.609 bohr^-3
 spin D, r0=0.1, 0.3, 1, 3, inf bohr: 2.8234 2.8235 2.8235 2.8235 2.8235
 total D, same r0: 173.601 173.602 173.602 173.602 173.602
Li, UHF, 11 Slater functions: energy -7.432744 hartree, delta 2.8333 bohr^-3
 spin D, same r0: 2.8243 2.8239 2.8240 2.8240 2.8240
Reference isotropic coupling per unit nuclear g: 179.81 MHz
Li, even-tempered Gaussians 0.02*3^k bohr^-2; spin-density errors in %
 n=8: E=-7.406904 hartree, delta -26.75, r0=inf -4.85
   grid point of least error r0=0.120 bohr (-1.777), zero crossings 0, first stationary r0=0.120 bohr (-1.78)
 n=9: E=-7.427248 hartree, delta -15.71, r0=inf -1.58
   grid point of least error r0=0.095 bohr (-0.013), zero crossings 2, first stationary r0=0.066 bohr (0.79)
 n=10: E=-7.431465 hartree, delta -9.03, r0=inf -0.43
   grid point of least error r0=0.071 bohr (0.001), zero crossings 2, first stationary r0=0.037 bohr (1.16)
 n=11: E=-7.432313 hartree, delta -5.20, r0=inf -0.06
   grid point of least error r0=0.095 bohr (0.001), zero crossings 2, first stationary r0=0.021 bohr (0.95)
 n=12: E=-7.432479 hartree, delta -2.93, r0=inf 0.06
   grid point of least error r0=0.007 bohr (0.014), zero crossings 1, first stationary r0=0.012 bohr (0.67)
Small-range slope (D/delta-1)/(Z r0), n=8: 1.7722; sqrt(pi)=1.7725
Rms relative error over the five bases
 spin: delta 14.693 %, r0=inf 2.290 %
 spin: best common r0=0.115 bohr, rms 0.862 %
 total: best common r0=0.115 bohr, rms 1.081 %
  r0=0.050 bohr: spin rms 4.130 %, total rms 4.304 %
  r0=0.100 bohr: spin rms 0.971 %, total rms 1.175 %
  r0=0.200 bohr: spin rms 1.626 %, total rms 1.859 %
  r0=0.501 bohr: spin rms 2.215 %, total rms 2.431 %
  r0=1.000 bohr: spin rms 2.265 %, total rms 2.484 %
  r0=1.995 bohr: spin rms 2.282 %, total rms 2.502 %
  r0=5.012 bohr: spin rms 2.285 %, total rms 2.506 %
Chosen on n=8,10,12: r0=0.120 bohr; on n=9,11: rms 0.528 %, delta 11.698 %
ALL CHECKS PASSED
```
